# How Many Breakdown Failures Fix a Weibull Slope to Five Percent?: test program

```python
# Result under test: for n complete Weibull failures with both parameters
# unknown, the maximum-likelihood slope has asymptotic relative standard
# error sqrt(6)/(pi*sqrt(n)), which first falls below 5 percent at
# 244 failures. The simulated spread at 244 is still slightly above 5 percent.
# beta: Weibull slope; eta: scale time (s); n: number of failures;
# area_ratio: product area / test area; fail_frac: allowed product failures;
# w: ln(-ln(1-fail_frac)/area_ratio), the projected Weibull ordinate.
import math
import numpy as np
from scipy.stats import weibull_min, norm

beta, eta = 1.2, 1.0e5
area_ratio, fail_frac = 1.0e3, 1.0e-4
target = 0.05
gamma = np.euler_gamma
coef = math.sqrt(6.0) / math.pi

# Information per failure from numerical derivatives of the density itself.
def information(slope, scale):
    z = np.linspace(-40.0, 5.0, 45001)
    t = scale * np.exp(z / slope)
    h = 1.0e-4
    up, down = math.exp(h), math.exp(-h)
    score_eta = (weibull_min.logpdf(t, slope, scale=scale * up)
                 - weibull_min.logpdf(t, slope, scale=scale * down)) / (2 * h)
    score_beta = (weibull_min.logpdf(t, slope * up, scale=scale)
                  - weibull_min.logpdf(t, slope * down, scale=scale)) / (2 * h)
    weight = weibull_min.pdf(t, slope, scale=scale) * t / slope
    scores = np.array([score_eta, score_beta])
    return np.array([[np.trapezoid(a * b * weight, z) if hasattr(np, "trapezoid")
                      else np.trapz(a * b * weight, z)
                      for b in scores] for a in scores])

for slope, scale in [(beta, eta), (2.5, 3.0)]:
    numeric = information(slope, scale)
    formula = np.array([[slope**2, -slope * (1 - gamma)],
                        [-slope * (1 - gamma),
                         math.pi**2 / 6 + (1 - gamma)**2]])
    assert np.allclose(numeric, formula, rtol=1e-5, atol=1e-6)
    assert abs(math.sqrt(np.linalg.inv(numeric)[1, 1]) - coef) < 1e-5
info = information(beta, eta)
coef_known = 1.0 / math.sqrt(info[1, 1])
assert coef_known < coef

n_real = (coef / target)**2
n_need = math.ceil(n_real)
assert n_need == 244
assert coef / math.sqrt(n_need) <= target < coef / math.sqrt(n_need - 1)
assert math.ceil((0.78 / target)**2) == n_need
n_known = math.ceil((coef_known / target)**2)
z95 = norm.ppf(0.975)
n_95 = math.ceil((z95 * coef / target)**2)

# Maximum-likelihood fit of many samples at once; each row is one sample.
def fit_weibull(log_t):
    center = log_t.mean(axis=1)
    y = log_t - center[:, None]
    k = math.pi / (math.sqrt(6.0) * y.std(axis=1))
    for _ in range(12):
        e = np.exp(k[:, None] * y)
        total = e.sum(axis=1)
        first = np.einsum("ij,ij->i", y, e) / total
        second = np.einsum("ij,ij,ij->i", y, y, e) / total
        equation = 1 / k - first
        if np.max(np.abs(equation * k)) < 1e-10:
            break
        derivative = -1 / k**2 - (second - first**2)
        k = k * np.exp(-equation / (derivative * k))
    e = np.exp(k[:, None] * y)
    first = np.einsum("ij,ij->i", y, e) / e.sum(axis=1)
    assert np.max(np.abs(1 - k * first)) < 1e-8
    return k, center + np.log(e.mean(axis=1)) / k

rng = np.random.default_rng(20)
z_test = np.log(rng.exponential(size=(50, 30)))
k_a, _ = fit_weibull(math.log(eta) + z_test / beta)
k_b, _ = fit_weibull(math.log(3.0) + z_test / 2.5)
assert np.allclose(k_a / beta, k_b / 2.5, rtol=1e-7)

w = math.log(-math.log1p(-fail_frac) / area_ratio)
t_proj = eta * math.exp(w / beta)
cell_frac = -math.expm1(math.log1p(-fail_frac) / area_ratio)
assert abs(weibull_min.ppf(cell_frac, beta, scale=eta) / t_proj - 1) < 1e-9

batches, batch_size = 20, 1000

def simulate(n):
    sds, biases, logs, line_slopes = [], [], [], []
    ranks = (np.arange(1, n + 1) - 0.3) / (n + 0.4)
    ordinate = np.log(-np.log1p(-ranks))
    ordinate -= ordinate.mean()
    for _ in range(batches):
        y = rng.exponential(size=(batch_size, n))
        z = np.log(y)
        log_t = math.log(eta) + z / beta
        k, log_eta = fit_weibull(log_t)
        rel = k / beta
        # Linearized estimator: mean zero and variance coef**2/n exactly.
        linear = coef**2 * (1 + z - z * y + (1 - gamma) * (y - 1)).mean(axis=1)
        sds.append(rel.std(ddof=1) / linear.std(ddof=1) * coef / math.sqrt(n))
        biases.append(np.mean(rel - 1 - linear))
        logs.append(log_eta + w / k)
        x = np.sort(log_t, axis=1)
        x -= x.mean(axis=1)[:, None]
        line_slopes.append((x @ ordinate) / (x**2).sum(axis=1) / beta)
    root = math.sqrt(batches)
    return dict(sd=np.mean(sds), sd_err=np.std(sds, ddof=1) / root,
                bias=np.mean(biases), bias_err=np.std(biases, ddof=1) / root,
                log_sd=np.concatenate(logs).std(ddof=1),
                line_sd=np.concatenate(line_slopes).std(ddof=1))

sim = {n: simulate(n) for n in (20, n_need, 260)}
main = sim[n_need]
asym = coef / math.sqrt(n_need)
assert abs(main["sd"] / asym - 1) < 0.02
assert main["bias"] > 5 * main["bias_err"]
assert main["sd"] > target + 3 * main["sd_err"]
assert sim[260]["sd"] < target - 3 * sim[260]["sd_err"]
assert sim[20]["sd"] > 1.05 * coef / math.sqrt(20)
assert main["line_sd"] > 1.1 * main["sd"]

# Lifetime error: closed form against the spread of refitted projections.
log_sd = math.sqrt((1 + coef**2 * (1 - gamma - w)**2) / n_need) / beta
slope_part = abs(w) / beta * asym
# Sampling noise of the simulated spread is about half a percent.
assert abs(main["log_sd"] / log_sd - 1) < 0.02

print(f"Weibull slope beta = {beta:.1f} (dimensionless)")
print(f"Scale time eta = {eta:.0f} s")
print(f"Information, eta-eta = {info[0, 0]:.5f} (dimensionless)")
print(f"Information, eta-beta = {info[0, 1]:.5f} (dimensionless)")
print(f"Information, beta-beta = {info[1, 1]:.5f} (dimensionless)")
print(f"Error coefficient, both unknown = {coef:.5f} (dimensionless)")
print(f"Error coefficient, eta known = {coef_known:.5f} (dimensionless)")
print(f"Target relative standard error = {100 * target:.1f} percent")
print(f"Unrounded sample size = {n_real:.2f} failures")
print(f"Required sample size, asymptotic formula = {n_need} failures")
print(f"Asymptotic error at n=243 = {100 * coef / math.sqrt(243):.4f} percent")
print(f"Asymptotic error at n=244 = {100 * asym:.4f} percent")
print(f"Required sample, eta known, asymptotic formula = {n_known} failures")
print(f"Normal 95 percent multiplier = {z95:.3f} (dimensionless)")
print(f"Sample for 5 percent half-width at 95 percent = {n_95} failures")
print(f"Simulated samples for each n = {batches * batch_size}")
for n, result in sim.items():
    print(f"n={n}: asymptotic slope error = {100 * coef / math.sqrt(n):.3f} percent")
    print(f"n={n}: simulated slope SD = {100 * result['sd']:.3f} percent")
    print(f"n={n}: simulation error of SD = {100 * result['sd_err']:.3f} percent points")
    print(f"n={n}: mean slope bias = {100 * result['bias']:.3f} percent")
    print(f"n={n}: simulation error of bias = {100 * result['bias_err']:.3f} percent points")
print(f"n=244: line-fit slope SD = {100 * main['line_sd']:.2f} percent")
print(f"Area ratio = {area_ratio:.0f} (dimensionless)")
print(f"Allowed product failure fraction = {fail_frac:.1e} (dimensionless)")
print(f"Projected ordinate w = {w:.4f} (dimensionless)")
print(f"Projected lifetime at stress = {t_proj:.4f} s")
print(f"Standard error of ln lifetime, formula = {log_sd:.4f} (dimensionless)")
print(f"Standard error of ln lifetime, simulated = {main['log_sd']:.4f} (dimensionless)")
print(f"Slope-only part of that error = {slope_part:.4f} (dimensionless)")
print(f"One-standard-error lifetime factor = {math.exp(log_sd):.3f} (dimensionless)")
print("no test failed")
```

Printed output:

```
Weibull slope beta = 1.2 (dimensionless)
Scale time eta = 100000 s
Information, eta-eta = 1.44000 (dimensionless)
Information, eta-beta = -0.50734 (dimensionless)
Information, beta-beta = 1.82368 (dimensionless)
Error coefficient, both unknown = 0.77970 (dimensionless)
Error coefficient, eta known = 0.74050 (dimensionless)
Target relative standard error = 5.0 percent
Unrounded sample size = 243.17 failures
Required sample size, asymptotic formula = 244 failures
Asymptotic error at n=243 = 5.0018 percent
Asymptotic error at n=244 = 4.9915 percent
Required sample, eta known, asymptotic formula = 220 failures
Normal 95 percent multiplier = 1.960 (dimensionless)
Sample for 5 percent half-width at 95 percent = 935 failures
Simulated samples for each n = 20000
n=20: asymptotic slope error = 17.435 percent
n=20: simulated slope SD = 20.618 percent
n=20: simulation error of SD = 0.152 percent points
n=20: mean slope bias = 7.632 percent
n=20: simulation error of bias = 0.055 percent points
n=244: asymptotic slope error = 4.991 percent
n=244: simulated slope SD = 5.053 percent
n=244: simulation error of SD = 0.007 percent points
n=244: mean slope bias = 0.574 percent
n=244: simulation error of bias = 0.004 percent points
n=260: asymptotic slope error = 4.835 percent
n=260: simulated slope SD = 4.889 percent
n=260: simulation error of SD = 0.009 percent points
n=260: mean slope bias = 0.531 percent
n=260: simulation error of bias = 0.004 percent points
n=244: line-fit slope SD = 6.67 percent
Area ratio = 1000 (dimensionless)
Allowed product failure fraction = 1.0e-04 (dimensionless)
Projected ordinate w = -16.1180 (dimensionless)
Projected lifetime at stress = 0.1468 s
Standard error of ln lifetime, formula = 0.6901 (dimensionless)
Standard error of ln lifetime, simulated = 0.6890 (dimensionless)
Slope-only part of that error = 0.6704 (dimensionless)
One-standard-error lifetime factor = 1.994 (dimensionless)
no test failed
```
